\appendix
\section{Extinction length and penetration depth in total Bragg reflection}

\subsection{Conventions and amplitude equations}

A perfect, non-absorbing crystal fills $z>0$, with $z$ measured along the inward surface normal. A plane wave of wavelength $\lambda$ falls on it, and two waves are kept in the crystal, the forward one and the one reflected by the reciprocal vector $\mathbf h$ with $|\mathbf h|=2\pi/d$. Waves vary as $e^{i(\mathbf k\cdot\mathbf r-\omega t)}$, and $K=2\pi/\lambda$. The direction cosines of the two beams against the inward normal are $\gamma_0>0$ and $\gamma_h<0$ (Bragg geometry). The polarisation factor $C$ is $1$ for $\sigma$ and $\cos 2\theta_B$ for $\pi$ polarisation. The susceptibility has the Fourier coefficients $\chi_0$ and $\chi_h$, with $\chi_{-h}=\chi_h^*$ and
\begin{equation}
|\chi_h|=\frac{r_e\lambda^2|F|}{\pi V},
\label{eq:chi}
\end{equation}
where $r_e$ is the classical electron radius, $V$ the cell volume and $F$ the structure factor. The extinction length is defined here as
\begin{equation}
\Lambda=\frac{\lambda\sqrt{\gamma_0|\gamma_h|}}{|C|\,|\chi_h|}
=\frac{\pi V\sqrt{\gamma_0|\gamma_h|}}{r_e\lambda|C|\,|F|}.
\label{eq:Lambda}
\end{equation}

The field is written as $D_0(z)e^{i\mathbf K_0\cdot\mathbf r}+D_h(z)e^{i(\mathbf K_0+\mathbf h)\cdot\mathbf r}$, with $|\mathbf K_0|=K$ and $|\mathbf K_0+\mathbf h|^2=K^2(1+\alpha)$. With second derivatives of the slowly varying amplitudes dropped, and the normal component of $\mathbf K_0+\mathbf h$ set to $K\gamma_h$, the wave equation gives
\begin{eqnarray}
\frac{2i\gamma_0}{K}\frac{dD_0}{dz}+\chi_0D_0+C\chi_{-h}D_h&=&0,\\
-\frac{2i|\gamma_h|}{K}\frac{dD_h}{dz}+(\chi_0-\alpha)D_h+C\chi_hD_0&=&0.
\end{eqnarray}
Now set $D_0=A\,e^{i\varphi z}$ and $D_h=\sqrt{\gamma_0/|\gamma_h|}\,e^{i\psi}B\,e^{i\varphi z}$, where $\psi=\arg(C\chi_h)$ and $\varphi=\frac{K}{4}\left[\chi_0/\gamma_0+(\alpha-\chi_0)/|\gamma_h|\right]$ are real. The equations become
\begin{equation}
\frac{dA}{dz}=\frac{i\pi}{\Lambda}(-\eta A+B),\qquad
\frac{dB}{dz}=\frac{i\pi}{\Lambda}(\eta B-A),
\label{eq:AB}
\end{equation}
with the deviation parameter
\begin{equation}
\eta=\frac{\alpha-\chi_0(1+|\gamma_h|/\gamma_0)}{2|C|\,|\chi_h|}\sqrt{\frac{\gamma_0}{|\gamma_h|}} .
\end{equation}
Applying the matrix of (\ref{eq:AB}) twice multiplies every vector by $-(\pi/\Lambda)^2(\eta^2-1)$. The solutions therefore vary as $e^{\mu z}$ with
\begin{equation}
\mu^2=\left(\frac{\pi}{\Lambda}\right)^2(1-\eta^2).
\label{eq:mu}
\end{equation}
The plateau of total reflection is the range $|\eta|<1$, where $\mu$ is real.

\subsection{An incorrect attempt}

\textbf{The argument in this subsection is wrong.} For $|\eta|>1$, equation (\ref{eq:mu}) gives two waves with wavenumbers $\pm\pi\sqrt{\eta^2-1}/\Lambda$. Their superposition has an intensity that beats with the period
\begin{equation}
P=\frac{\Lambda}{\sqrt{\eta^2-1}} .
\label{eq:period}
\end{equation}
Inside the plateau the root becomes imaginary, and the oscillation turns into a decay. The modulus of $P$ is then taken as the depth over which the intensity falls by a factor $e$:
\begin{equation}
\frac{|A(z)|^2}{|A(0)|^2}=\exp\left(-\frac{z\sqrt{1-\eta^2}}{\Lambda}\right)
\qquad\mbox{(wrong)}.
\label{eq:wrong}
\end{equation}
At the centre of the plateau, $\eta=0$, the intensity depth would thus be $\Lambda$ itself. For the model crystal treated below this wrong answer is 24.1 $\mu$m.

\subsection{The symptom}

Equations (\ref{eq:AB}) imply that $|A|^2-|B|^2$ does not depend on $z$. In a half-infinite crystal both amplitudes vanish at great depth when the field decays, so this difference is zero. The reflectivity, which is the ratio of the energy fluxes through the surface,
\begin{equation}
R=\frac{|\gamma_h|\,|D_h(0)|^2}{\gamma_0\,|D_0(0)|^2}=\frac{|B(0)|^2}{|A(0)|^2},
\end{equation}
must then equal $1$.

The wrong law can be tested against this value. At $\eta=0$ the second of equations (\ref{eq:AB}) reads $dB/dz=-i\pi A/\Lambda$, and integration from the surface to great depth gives
\begin{equation}
B(0)=\frac{i\pi}{\Lambda}\int_0^\infty A(z)\,dz .
\label{eq:build}
\end{equation}
The amplitude that belongs to (\ref{eq:wrong}) is $A(z)=A(0)e^{-z/(2\Lambda)}$. The integral is $2\Lambda A(0)$, hence $|B(0)|=2\pi|A(0)|$ and $R=4\pi^2=39.5$. The crystal would reflect more energy than it receives.

\subsection{The faulty line}

The period (\ref{eq:period}) is correct. The fault lies in (\ref{eq:wrong}), which uses a period as if it were a decay length. A period is the distance over which the phase advances by $2\pi$, so the beating term is $\cos(2\pi z/P)$ and not $\cos(z/P)$. With $\sqrt{\eta^2-1}=i\sqrt{1-\eta^2}$ it continues into
\begin{equation}
\cos\frac{2\pi z}{P}=\cosh\frac{2\pi z\sqrt{1-\eta^2}}{\Lambda},
\end{equation}
and the factor $2\pi$ stays in the exponent.

\subsection{The mended derivation}

For $|\eta|<1$ the half-infinite crystal selects the negative root of (\ref{eq:mu}), since the other solution grows with depth. Then
\begin{equation}
A(z)=A(0)\exp\left(-\frac{\pi z\sqrt{1-\eta^2}}{\Lambda}\right),
\label{eq:A}
\end{equation}
and the first of equations (\ref{eq:AB}) gives
\begin{equation}
\frac{B}{A}=\eta+i\sqrt{1-\eta^2},\qquad \left|\frac{B}{A}\right|^2=1 .
\end{equation}
Reflection is total across the plateau, as the flux balance demands. At $\eta=0$ the integral in (\ref{eq:build}) is now $\Lambda A(0)/\pi$, which gives $|B(0)|=|A(0)|$ and removes the symptom.

Squaring (\ref{eq:A}) doubles the exponent. The depths at which amplitude and intensity have fallen by a factor $e$ are
\begin{equation}
\ell_A=\frac{\Lambda}{\pi\sqrt{1-\eta^2}},\qquad
\ell_I=\frac{\Lambda}{2\pi\sqrt{1-\eta^2}} .
\label{eq:depths}
\end{equation}
Both are smallest at $\eta=0$ and diverge as $|\eta|\to1$.

In symmetric Bragg geometry with $\sigma$ polarisation, $C=1$ and $\gamma_0=|\gamma_h|=\sin\theta_B=\lambda/(2d)$. Equation (\ref{eq:Lambda}) becomes
\begin{equation}
\Lambda=\frac{\pi V}{2d\,r_e|F|} .
\label{eq:sym}
\end{equation}
The wavelength cancels, so for a fixed $|F|$ the extinction length of a given reflection is the same at every photon energy that satisfies Bragg's law.

\subsection{Size of the error for a 400 reflection}

Consider a model semiconductor crystal with the diamond structure, an assumed cubic lattice parameter $a=0.36$ nm and an assumed scattering factor of 1.5 per atom, thermal damping included. The eight atoms of the cell scatter in phase in the 400 reflection, so $|F|$ is eight times the atomic value, $|F|=12$. The plane spacing is $d=a/4=0.090$ nm. At a photon energy of 8300 eV the wavelength is 0.149 nm and the Bragg angle is 56.1 degrees. In symmetric geometry with $\sigma$ polarisation, equations (\ref{eq:sym}) and (\ref{eq:depths}) give at the centre of the plateau:

\begin{center}
\begin{tabular}{llr}
Quantity & Formula & Value ($\mu$m)\\
\hline
Extinction length & $\Lambda$ & 24.1\\
Amplitude depth & $\Lambda/\pi$ & 7.67\\
Intensity depth & $\Lambda/(2\pi)$ & 3.83
\end{tabular}
\end{center}

The incorrect attempt gives 24.1 $\mu$m where the intensity depth is 3.83 $\mu$m, too large by the factor $2\pi=6.28$. The amplitude depth, if quoted as an intensity depth, would be too large by a factor of 2.

At the centre of the plateau the wrong law overestimates the forward intensity by the factor $e^{(2\pi-1)z/\Lambda}$, which grows with depth. At 10 $\mu$m below the surface the forward intensity, relative to its surface value, is
\begin{equation}
e^{-2\pi z/\Lambda}=0.0736,
\end{equation}
whereas the wrong law gives $e^{-z/\Lambda}=0.660$, an overestimate by a factor of 8.97.